# Internal-Oxidation Depth Through a Temperature Cycle and Its Quasi-Steady Error: verification in Python

```python
"""Internal oxidation depth through a temperature cycle.
Result under test: the quasi-steady depth s_q, with
    s_q^2 = 2 * integral(N_s D dt) / (nu N_B),
and the full moving-front depth s obey
    s^2 + 2 * integral_0^s x u dx = s_q^2.
N_s: surface oxygen mole fraction; D: oxygen diffusivity;
N_B: solute mole fraction; nu: O atoms per solute atom in the oxide;
u = N_O/(nu N_B): scaled dissolved oxygen; eps = N_s/(nu N_B).
Lengths are in micrometres, times in seconds, energies in eV.
Transport parameters are rough values for Cu-Al in a Cu/Cu2O pack.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf, erfcx, exp1

KB = boltzmann / charge
NU = 1.5
D_PRE, D_ACT = 1.0e6, 0.70       # oxygen diffusivity, um^2/s and eV
N_PRE, N_ACT = 150.0, 1.55       # oxygen solubility, mole fraction and eV
B_PRE, B_ACT = 1.0e7, 1.90       # solute diffusivity, um^2/s and eV
SOLUTE, DILUTE = 2.0e-3, 2.0e-4
MINUTES = np.array([0, 10, 40, 70, 90, 100, 115, 130, 135, 185.0])
TEMPS = np.array([873, 873, 1223, 1223, 1023, 1023, 1223, 1223,
                  1173, 673.0])
TIMES = 60 * MINUTES
HOLD, COOL = 7, 8               # end of last hot hold; early cooling


def diffusivity(temp):
    return D_PRE * np.exp(-D_ACT / (KB * temp))


def solubility(temp):
    return N_PRE * np.exp(-N_ACT / (KB * temp))


def permeability(temp):
    return diffusivity(temp) * solubility(temp)


def ratio(temp, solute):
    return solubility(temp) / (NU * solute)


def quasi_depth(times, temps, solute, points=16):
    """Depth at every log node by Gauss quadrature on linear pieces."""
    node, weight = np.polynomial.legendre.leggauss(points)
    total = [0.0]
    for i in range(len(times) - 1):
        temp = temps[i] + (temps[i+1] - temps[i]) * (node + 1) / 2
        piece = (times[i+1] - times[i]) / 2 * weight @ permeability(temp)
        total.append(total[-1] + piece)
    return np.sqrt(2 * np.array(total) / (NU * solute))


def closed_depth(times, temps, solute):
    """Final depth from the exponential-integral antiderivative."""
    q = (D_ACT + N_ACT) / KB

    def primitive(temp):
        return temp * np.exp(-q / temp) - q * exp1(q / temp)
    total = 0.0
    for i in range(len(times) - 1):
        span, rise = times[i+1] - times[i], temps[i+1] - temps[i]
        if rise == 0:
            total += span * permeability(temps[i])
        else:
            total += (D_PRE * N_PRE * span / rise
                      * (primitive(temps[i+1]) - primitive(temps[i])))
    return np.sqrt(2 * total / (NU * solute))


def growth_function(gamma):
    return np.sqrt(np.pi) * gamma * np.exp(gamma**2) * erf(gamma)


def similarity_gamma(eps):
    """Isothermal front: s = 2 gamma sqrt(D t)."""
    return brentq(lambda g: growth_function(g) - eps, 1e-9, 3,
                  xtol=1e-15, rtol=1e-13)


def full_solution(times, temps, solute, order=24, rtol=1e-9):
    """Moving-front solution; the first log piece must be isothermal.
    Returns depth, scaled first moment and dissolved profile at nodes."""
    k = np.arange(order + 1)
    y = (1 - np.cos(np.pi * k / order)) / 2
    c = (-1.0)**k
    c[0] *= 2
    c[-1] *= 2
    diff = np.outer(c, 1 / c) / (y[:, None] - y + np.eye(order + 1))
    diff -= np.diag(diff.sum(axis=1))
    diff2 = diff @ diff
    target = np.zeros(order + 1)
    target[0] = 1
    vander = np.polynomial.legendre.legvander(2 * y - 1, order)
    weight = np.linalg.solve(vander.T, target)

    start = times[1] / 2
    eps0 = ratio(temps[0], solute)
    gamma = similarity_gamma(eps0)
    profile = eps0 * (1 - erf(gamma * y) / erf(gamma))
    square = 4 * gamma**2 * diffusivity(temps[0]) * start
    state = np.append(profile[1:-1], square)
    atol = np.append(np.full(order - 1, 1e-13), 1e-8)
    depths, moments, profiles = [], [], []
    for i in range(len(times) - 1):
        slope = (temps[i+1] - temps[i]) / (times[i+1] - times[i])

        def rate(t, z):
            temp = temps[i] + slope * (t - times[i])
            u = np.concatenate(([ratio(temp, solute)], z[:-1], [0.0]))
            gradient = diff @ u
            growth = -2 * gradient[-1]
            change = (diff2 @ u + y * growth * gradient / 2) / z[-1]
            return diffusivity(temp) * np.append(change[1:-1], growth)

        run = solve_ivp(rate, (max(start, times[i]), times[i+1]), state,
                        method="Radau", rtol=rtol, atol=atol)
        assert run.success
        state = run.y[:, -1]
        u = np.concatenate(([ratio(temps[i+1], solute)],
                            state[:-1], [0.0]))
        depths.append(np.sqrt(state[-1]))
        moments.append(weight @ (y * u))
        profiles.append(u)
    return np.array(depths), np.array(moments), profiles


def fixed_grid_depth(times, temps, solute, length, cells=100):
    """Explicit reaction-diffusion balance with no imposed front."""
    dx = length / cells
    fine = np.linspace(0, times[-1], 20001)
    tau = cumulative_trapezoid(
        diffusivity(np.interp(fine, times, temps)), fine, initial=0)
    steps = int(np.ceil(tau[-1] / (0.3 * dx**2)))
    dtau = tau[-1] / steps
    clock = np.interp((np.arange(steps) + 0.5) * dtau, tau, fine)
    surface = ratio(np.interp(clock, times, temps), solute)
    oxygen = np.zeros(cells)
    u = np.zeros(cells + 2)
    factor = dtau / dx**2
    for eps in surface:
        np.maximum(oxygen - 1, 0, out=u[1:-1])
        u[0] = 2 * eps - u[1]
        oxygen += factor * (u[2:] - 2 * u[1:-1] + u[:-2])
    return dx * np.minimum(oxygen, 1).sum()


# Permeability integral and its practical shortcuts
quasi = quasi_depth(TIMES, TEMPS, SOLUTE)
closed = closed_depth(TIMES, TEMPS, SOLUTE)
assert abs(quasi[-1] / closed - 1) < 1e-8
four_point = quasi_depth(TIMES, TEMPS, SOLUTE, 4)[-1] / closed - 1
log_errors = []
for interval in (60, 300):
    stamp = np.arange(0, TIMES[-1] + 1, interval)
    logged = permeability(np.interp(stamp, TIMES, TEMPS))
    depth = np.sqrt(2 * trapezoid(logged, stamp) / (NU * SOLUTE))
    log_errors.append(depth / closed - 1)
mean_temp = trapezoid(TEMPS, TIMES) / TIMES[-1]
mean_depth = np.sqrt(2 * permeability(mean_temp) * TIMES[-1]
                     / (NU * SOLUTE))
assert mean_depth < closed

# Full solution, convergence, exact moment identity and bounds
full, moment, profiles = full_solution(TIMES, TEMPS, SOLUTE)
coarse = full_solution(TIMES, TEMPS, SOLUTE, 16, 1e-8)[0]
shift = np.max(np.abs(coarse / full - 1))
assert shift < 1e-5
identity = np.max(np.abs(full**2 * (1 + 2 * moment) / quasi[1:]**2 - 1))
assert identity < 5e-6
eps_nodes = ratio(TEMPS[1:], SOLUTE)
eps_max = eps_nodes.max()
assert np.all(full < quasi[1:])
assert np.all(full > quasi[1:] / np.sqrt(1 + eps_max))
error = quasi[1:] / full - 1
hold_error = error[HOLD - 1]
assert abs(hold_error / (eps_nodes[HOLD - 1] / 6) - 1) < 0.03

# Lag correction during early cooling
temp = TEMPS[COOL]
cool_rate = (TEMPS[COOL] - TEMPS[HOLD]) / (TIMES[COOL] - TIMES[HOLD])
eps_cool = ratio(temp, SOLUTE)
eps_slope = (eps_cool * N_ACT * cool_rate
             / (KB * temp**2 * diffusivity(temp)))
storage = (quasi[COOL] / full[COOL - 1])**2 - 1
no_lag = eps_cool / 3
with_lag = no_lag - 7 * full[COOL - 1]**2 * eps_slope / 180
assert abs(with_lag / storage - 1) < 0.02
assert abs(no_lag / storage - 1) > abs(with_lag / storage - 1)

# Slow cooling removes nearly all the error; just after a quench
# most of it remains, then decays as diffusion continues
quench_times = np.append(TIMES[:HOLD + 1], TIMES[HOLD] + 5)
quench_temps = np.append(TEMPS[:HOLD + 1], TEMPS[-1])
quench = full_solution(quench_times, quench_temps, SOLUTE, 32)[0][-1]
quench_low = full_solution(quench_times, quench_temps, SOLUTE,
                           24, 1e-8)[0][-1]
quench_shift = abs(quench_low / quench - 1)
quench_error = quasi_depth(quench_times, quench_temps,
                           SOLUTE)[-1] / quench - 1
assert quench_shift < 2e-5
assert quench_error > 0.9 * hold_error
assert error[-1] < 0.2 * hold_error

# More dilute alloy: independent fixed-grid calculation
part_times, part_temps = TIMES[:HOLD + 1], TEMPS[:HOLD + 1]
dilute_quasi = quasi_depth(part_times, part_temps, DILUTE)[-1]
dilute_full = full_solution(part_times, part_temps, DILUTE)[0][-1]
dilute_grid = fixed_grid_depth(part_times, part_temps, DILUTE,
                               1.2 * dilute_quasi)
dilute_error = dilute_quasi / dilute_full - 1
assert abs(dilute_grid / dilute_full - 1) < 2e-3
assert dilute_error > 0.02

# Isothermal similarity solution
iso_eps = np.array([0.01, 0.1, 1.0])
iso_error = np.array([np.sqrt(eps / 2) / similarity_gamma(eps) - 1
                      for eps in iso_eps])
assert abs(iso_error[0] / (iso_eps[0] / 6) - 1) < 0.01

# Effects outside the model, at the hottest temperature
hot = TEMPS.max()
hot_d = diffusivity(hot)
solute_d = B_PRE * np.exp(-B_ACT / (KB * hot))


def coupled_balance(gamma):
    v = gamma * np.sqrt(hot_d / solute_d)
    supply = np.sqrt(np.pi) * v * erfcx(v)
    return growth_function(gamma) / supply - eps_max


gamma_fixed = similarity_gamma(eps_max)
gamma_mobile = brentq(coupled_balance, gamma_fixed / 2, gamma_fixed,
                      xtol=1e-14)
solute_effect = gamma_mobile / gamma_fixed - 1
solute_estimate = -solute_d / (2 * eps_max * hot_d)
assert abs(solute_estimate / solute_effect - 1) < 0.05
VOLUME_RATIO = 1.8              # rough oxide volume per Al / Cu volume
oxide_fraction = VOLUME_RATIO * SOLUTE
block_effect = np.sqrt((1 - oxide_fraction)
                       / (1 + oxide_fraction / 2)) - 1
STABILITY = 3.0                # rough effective eV per O versus Cu2O
residual = np.exp(-STABILITY / (KB * hot)) * SOLUTE**(-2 / 3)
warm_effect = quasi_depth(TIMES, TEMPS + 5, SOLUTE)[-1] / closed - 1
supersaturation = profiles[-1].max() / eps_nodes[-1]

print(f"O diffusivity: {D_PRE:.1e} um2/s, {D_ACT:.2f} eV")
print(f"O solubility: {N_PRE:.0f} mole fraction, {N_ACT:.2f} eV")
print(f"Al diffusivity: {B_PRE:.1e} um2/s, {B_ACT:.2f} eV")
print(f"O per Al: {NU:.1f}; Al: {100*SOLUTE:.2f} at%")
print(f"start: {TEMPS[0]:.0f} K at {MINUTES[0]:.0f} min")
print(f"at {hot:.0f} K: D_O = {hot_d:.1f} um2/s")
print(f"at {hot:.0f} K: N_s = {solubility(hot):.3e} mole fraction")
print(f"at {hot:.0f} K: N_s D_O = {permeability(hot):.4e} um2/s")
print(f"largest eps = {eps_max:.5f}")
print("min | K | s_q um | s um | excess % | eps/6 %")
for i in range(len(full)):
    print(f"{MINUTES[i+1]:.0f} | {TEMPS[i+1]:.0f} | {quasi[i+1]:.3f} | "
          f"{full[i]:.3f} | {100*error[i]:.5f} | "
          f"{100*eps_nodes[i]/6:.5f}")
print(f"closed-form final s_q = {closed:.3f} um")
print(f"4-point Gauss depth error = {100*four_point:.2e} %")
print(f"1-min trapezoid depth error = {100*log_errors[0]:.4f} %")
print(f"5-min trapezoid depth error = {100*log_errors[1]:.3f} %")
print(f"mean temperature = {mean_temp:.1f} K")
print(f"depth from mean temperature = {mean_depth:.1f} um")
print(f"largest convergence shift = {100*shift:.2e} %")
print(f"largest identity residual = {identity:.2e} (relative)")
print(f"lower bound s/s_q = {1/np.sqrt(1+eps_max):.5f}")
print(f"cooling rate = {-60*cool_rate:.1f} K/min")
print(f"early-cool s_q2/s2 - 1 = {storage:.6f}")
print(f"without lag = {no_lag:.6f}; with lag = {with_lag:.6f}")
print(f"5-s quench: s = {quench:.3f} um")
print(f"quench excess = {100*quench_error:.4f} %")
print(f"quench convergence shift = {100*quench_shift:.2e} %")
print(f"dilute alloy: {100*DILUTE:.2f} at% Al, {MINUTES[HOLD]:.0f} min")
print(f"dilute eps = {ratio(hot, DILUTE):.4f}")
print(f"dilute s_q = {dilute_quasi:.2f} um")
print(f"dilute s = {dilute_full:.2f} um")
print(f"dilute fixed-grid s = {dilute_grid:.2f} um")
print(f"dilute excess = {100*dilute_error:.3f} %")
for eps, value in zip(iso_eps, iso_error):
    print(f"isothermal eps {eps:.2f}: excess = {100*value:.4f} %")
print(f"solute diffusion: depth {100*solute_effect:.3f} %")
print(f"its simple estimate: {100*solute_estimate:.3f} %")
print(f"oxide volume fraction = {100*oxide_fraction:.2f} %")
print(f"particle blocking: depth {100*block_effect:.3f} %")
print(f"stability input = {STABILITY:.1f} eV per O")
print(f"front O / surface O = {residual:.1e}")
print(f"+5 K error: depth {100*warm_effect:+.2f} %")
print(f"final maximum O supersaturation = {supersaturation:.1f} times")
print("tests ok")
```

Output:

```
O diffusivity: 1.0e+06 um2/s, 0.70 eV
O solubility: 150 mole fraction, 1.55 eV
Al diffusivity: 1.0e+07 um2/s, 1.90 eV
O per Al: 1.5; Al: 0.20 at%
start: 873 K at 0 min
at 1223 K: D_O = 1304.4 um2/s
at 1223 K: N_s = 6.149e-05 mole fraction
at 1223 K: N_s D_O = 8.0208e-02 um2/s
largest eps = 0.02050
min | K | s_q um | s um | excess % | eps/6 %
10 | 873 | 2.480 | 2.480 | 0.00094 | 0.00094
40 | 1223 | 120.241 | 119.835 | 0.33910 | 0.34161
70 | 1223 | 332.728 | 331.600 | 0.34010 | 0.34161
90 | 1023 | 356.912 | 356.834 | 0.02167 | 0.01927
100 | 1023 | 357.603 | 357.534 | 0.01926 | 0.01927
115 | 1223 | 374.684 | 373.456 | 0.32905 | 0.34161
130 | 1223 | 434.181 | 432.709 | 0.34010 | 0.34161
135 | 1173 | 446.219 | 445.366 | 0.19151 | 0.18250
185 | 673 | 453.184 | 453.181 | 0.00056 | 0.00000
closed-form final s_q = 453.184 um
4-point Gauss depth error = -3.76e-03 %
1-min trapezoid depth error = 0.0505 %
5-min trapezoid depth error = 1.241 %
mean temperature = 1064.2 K
depth from mean temperature = 156.7 um
largest convergence shift = 5.73e-11 %
largest identity residual = 7.15e-14 (relative)
lower bound s/s_q = 0.98991
cooling rate = 10.0 K/min
early-cool s_q2/s2 - 1 = 0.003834
without lag = 0.003650; with lag = 0.003837
5-s quench: s = 432.790 um
quench excess = 0.3282 %
quench convergence shift = 2.84e-10 %
dilute alloy: 0.02 at% Al, 130 min
dilute eps = 0.2050
dilute s_q = 1373.00 um
dilute s = 1329.46 um
dilute fixed-grid s = 1329.46 um
dilute excess = 3.275 %
isothermal eps 0.01: excess = 0.1663 %
isothermal eps 0.10: excess = 1.6319 %
isothermal eps 1.00: excess = 14.0380 %
solute diffusion: depth -0.274 %
its simple estimate: -0.277 %
oxide volume fraction = 0.36 %
particle blocking: depth -0.270 %
stability input = 3.0 eV per O
front O / surface O = 2.7e-11
+5 K error: depth +4.56 %
final maximum O supersaturation = 143.2 times
tests ok
```
